# Maxwell-Boltzmann electrons beside an infinite wall: density and excluded thickness: a numerical check

```python
"""
Maxwell-Boltzmann electron gas beside an infinite wall at x = 0.
Result under test, for a flat potential and bulk density n0:
    n(x) = n0 * (1 - exp(-x^2/ell^2)),   ell = hbar/sqrt(2 m k T)
    excluded thickness d = integral of (1 - n/n0) = sqrt(pi)/2 * ell
In Rydberg units ell = 1/sqrt(mu*tau): mu = m/m_e, tau = kT in rydbergs.
Thermal wavelength: lam = 2*sqrt(pi)*ell, so d = lam/4.
The example is a (100) silicon surface beside SiO2 near flat band.
Example units: nm, eV, K; material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson, solve_bvp, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros

ROOT_PI = np.sqrt(np.pi)

# ---- Density and thickness from diagonalization, in Rydberg units ----
worst_density = 0.0
worst_thickness = 0.0
for mu, tau in [(0.2, 0.002), (0.9, 0.001)]:
    box, cells = 500.0, 1500
    step = box / cells
    x = step * np.arange(1, cells)
    energies, states = eigh_tridiagonal(
        np.full(cells - 1, 2 / (mu * step**2)),
        np.full(cells - 2, -1 / (mu * step**2)),
        select='v', select_range=(0.0, 40 * tau))
    thermal = (states**2 / step) @ np.exp(-energies / tau)
    bulk = quad(lambda k: np.exp(-k*k / (mu*tau)) / (2*np.pi),
                -0.3, 0.3, epsabs=1e-13, limit=200)[0]
    ratio = thermal / bulk
    ell_ry = 1 / np.sqrt(mu * tau)
    half = x <= box / 2
    error = np.max(np.abs(ratio[half] - (1 - np.exp(-(x[half]/ell_ry)**2))))
    worst_density = max(worst_density, error)
    missing = trapezoid(np.r_[1.0, 1 - ratio[half]], np.r_[0.0, x[half]])
    d_ry = 0.5 * np.sqrt(np.pi / (mu * tau))
    worst_thickness = max(worst_thickness, abs(missing / d_ry - 1))
    assert abs(ratio[4] / (x[4] / ell_ry)**2 - 1) < 0.01
assert worst_density < 1e-4
assert worst_thickness < 1e-3

# ---- Excluded thickness in units of ell from the wave-number integral ----
q = np.linspace(0, 6, 601)
distance = np.linspace(0, 10, 1001)


def excluded(occupation, phase):
    """Integrated deficit for waves sqrt(2)*sin(q*x + phase)."""
    waves = np.cos(2 * distance[:, None] * q + 2 * phase)
    deficit = trapezoid(waves * occupation, q, axis=1)
    return simpson(deficit / trapezoid(occupation, q), x=distance)


boltzmann = np.exp(-q**2)
no_phase = np.zeros_like(q)
assert abs(excluded(boltzmann, no_phase) - ROOT_PI / 2) < 1e-6


def fermi_half(z):
    """Bulk Fermi integral, normalized to z for small fugacity z."""
    value = quad(lambda s: 2*s*s / (1 + np.exp(s*s) / z), 0, 8,
                 epsabs=1e-13)[0]
    return 2 / ROOT_PI * value


for z in (0.3, 3.0):
    direct = excluded(np.log1p(z * boltzmann), no_phase)
    formula = ROOT_PI / 2 * np.log1p(z) / fermi_half(z)
    assert abs(direct / formula - 1) < 1e-5

# ---- Silicon example: valley classes are (longitudinal, transverse) ----
C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18       # eV nm^2
kB = sc.k / sc.e                                  # eV/K
T = 300.0
kT = kB * T
m_long, m_trans = 0.92, 0.19
mass = np.array([m_long, m_trans])
weight = np.array([1/3, 2/3])
density_cm3 = 1e16
eps_si, eps_ox = 12.0, 4.0
barrier, mass_ox = 3.0, 0.5
nonparabolicity = 0.5


def length(m, temperature):
    return np.sqrt(C / (m * kB * temperature))


ell = length(mass, T)
lam = 2 * ROOT_PI * ell
d = ROOT_PI / 2 * ell
d_mean = weight @ d
bohr_nm = sc.physical_constants['Bohr radius'][0] * 1e9
rydberg_eV = sc.physical_constants['Rydberg constant times hc in eV'][0]
d_bohr = 0.5 * np.sqrt(np.pi / (mass * kT / rydberg_eV))
assert np.allclose(d_bohr * bohr_nm, d, rtol=1e-7)

# ---- Film count: sum over box levels against two excluded layers ----
film_rows = []
level = np.arange(1, 501)
for width in (20.0, 10.0, 5.0):
    by_valley = np.array([
        lv * np.sum(np.exp(-(level * np.pi * el / width)**2))
        for lv, el in zip(lam, ell)])
    first_correction = 2 * width * np.exp(-(width / ell)**2)
    assert np.allclose(by_valley, width - 2*d + first_correction, atol=1e-3)
    film_rows.append((width, weight @ by_valley, width - 2 * d_mean))
assert abs(film_rows[0][1] - film_rows[0][2]) < 1e-6

# ---- Degeneracy: two spins and six valleys ----
Nc_cm3 = 12 / (lam[0] * lam[1]**2) * 1e21
fermi_rows = []
for n_cm3 in (density_cm3, 1e19):
    log_z = brentq(lambda y: fermi_half(np.exp(y)) - n_cm3 / Nc_cm3, -15, 4)
    z = np.exp(log_z)
    fermi_rows.append((n_cm3, np.log1p(z) / fermi_half(z)))

# ---- Uniform field pressing electrons to the wall: Airy levels ----
index = np.arange(1, 10001)
t = 3 * np.pi * (4 * index - 1) / 8
zeros = t**(2/3) * (1 + 5/48 / t**2 - 5/36 / t**4)
zeros[:20] = -ai_zeros(20)[0]
valley_count = np.array([2, 4])
plane_mass = np.array([m_trans, np.sqrt(m_long * m_trans)])


def centroid_pair(field_MVcm):
    """Quantum and classical mean distances from the wall, in nm."""
    force = 0.1 * field_MVcm                       # eV/nm
    number = moment = 0.0
    for m, count, mp in zip(mass, valley_count, plane_mass):
        energy = (C / m * force**2)**(1/3) * zeros
        population = count * mp * np.exp(-energy / kT)
        number += population.sum()
        moment += np.sum(population * 2 * energy / (3 * force))
    return moment / number, kT / force


weak_quantum, weak_classical = centroid_pair(0.001)
weak_shift = weak_quantum - weak_classical
assert abs(weak_shift / d_mean - 1) < 0.02

# ---- Finite oxide barrier: matching of psi and psi'/mass ----
recession = []
for m, el in zip(mass, ell):
    kappa = np.sqrt(mass_ox * (barrier - kT * q**2) / C)
    phase = np.arctan(q / el * mass_ox / (m * kappa))
    moved = el * (ROOT_PI / 2 - excluded(boltzmann, phase))
    estimate = mass_ox / (m * np.sqrt(mass_ox * barrier / C))
    assert abs(moved / estimate - 1) < 0.05
    recession.append(moved)
recession = np.array(recession)

# ---- Space charge in a neutral doped layer with no surface field ----
debye = np.sqrt(sc.epsilon_0 * eps_si * kT
                / (sc.e * density_cm3 * 1e6)) * 1e9


def mean_deficit(position):
    position = np.asarray(position)
    return sum(w * np.exp(-(position / el)**2) for w, el in zip(weight, ell))


def poisson(s, y):
    return np.vstack([y[1], (1 - mean_deficit(s*debye)) * np.exp(y[0]) - 1])


mesh = 12 * np.linspace(0, 1, 400)**2
solution = solve_bvp(poisson, lambda a, b: np.array([a[1], b[0]]),
                     mesh, np.zeros((2, mesh.size)), tol=1e-6,
                     max_nodes=20000)
assert solution.success
surface_u = solution.sol(0.0)[0]
assert abs(surface_u / (d_mean / debye) - 1) < 0.10
fine = np.linspace(0, 12, 6001)
profile = (1 - mean_deficit(fine*debye)) * np.exp(solution.sol(fine)[0])
pile_up = profile.max() - 1

# ---- Image repulsion, thick oxide, with a simple screening factor ----
cells, step = 3000, 0.05
x = step * np.arange(1, cells)
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9  # eV nm
image_strength = coulomb * (eps_si-eps_ox)/(eps_si+eps_ox) / (4*eps_si)
image = image_strength / x * np.exp(-2 * x / debye)
image_extra = []
for m, lv, dv in zip(mass, lam, d):
    hop = C / (m * step**2)
    sums = []
    for potential in (np.zeros_like(x), image):
        energies = eigh_tridiagonal(
            2 * hop + potential, np.full(x.size - 1, -hop),
            eigvals_only=True, lapack_driver='sterf')
        sums.append(np.sum(np.exp(-energies / kT)))
    assert abs(cells*step - lv*sums[0] - 2*dv) < 0.05
    image_extra.append(lv * (sums[0] - sums[1]))
image_extra = np.array(image_extra)

mass_cond = 3 / (1 / m_long + 2 / m_trans)
d_cond = ROOT_PI / 2 * length(mass_cond, T)

# ---- Printed results ----
print(f"largest error of n/n0, diagonalization: {worst_density:.1e}")
print(f"largest relative error of d: {worst_thickness:.1e}")
print(f"temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"kT in Rydberg units: {kT/rydberg_eV:.6f} Ry")
print(f"bulk density n0: {density_cm3:.1e} cm^-3")
for name, m, el, lv, dv, db in zip(
        ("longitudinal", "transverse"), mass, ell, lam, d, d_bohr):
    print(f"{name} mass along normal: {m:.2f} m_e")
    print(f"  ell: {el:.3f} nm; thermal wavelength: {lv:.3f} nm")
    print(f"  excluded thickness d: {dv:.3f} nm = {db:.2f} bohr")
print(f"valley-mean excluded thickness: {d_mean:.3f} nm")
print("n/n0 at x: longitudinal, transverse, all valleys")
for position in (0.5, 1.0, 2.0, 3.0, 5.0):
    each = 1 - np.exp(-(position / ell)**2)
    print(f"  {position:.1f} nm: {each[0]:.4f}, {each[1]:.4f}, "
          f"{weight @ each:.4f}")
print(f"n/n0 at x=d, one valley: {1-np.exp(-np.pi/4):.4f}")
print(f"V_q/kT at x=d, one valley: {-np.log(1-np.exp(-np.pi/4)):.4f}")
print("d at temperature: longitudinal, transverse, mean")
for temperature in (200, 300, 400):
    values = ROOT_PI / 2 * length(mass, temperature)
    print(f"  {temperature} K: {values[0]:.3f}, {values[1]:.3f}, "
          f"{weight @ values:.3f} nm")
print("film width: effective width by level sum, by L-2d")
for width, direct, simple in film_rows:
    print(f"  {width:.0f} nm: {direct:.3f}, {simple:.3f} nm")
print(f"effective density of states Nc: {Nc_cm3:.2e} cm^-3")
for n_cm3, factor in fermi_rows:
    print(f"Fermi factor d_F/d at {n_cm3:.0e} cm^-3: {factor:.5f}")
print(f"field with drop kT over mean d: {10*kT/d_mean:.3f} MV/cm")
print(f"centroid shift at 0.001 MV/cm: {weak_shift:.3f} nm")
print("field: quantum centroid, classical centroid, shift")
for field in (0.01, 0.1, 0.5):
    quantum, classical = centroid_pair(field)
    print(f"  {field:.2f} MV/cm: {quantum:.3f}, {classical:.3f}, "
          f"{quantum-classical:.3f} nm")
print(f"oxide barrier: {barrier:.1f} eV; oxide mass: {mass_ox:.1f} m_e")
print(f"wall recession, longitudinal: {recession[0]:.3f} nm")
print(f"wall recession, transverse: {recession[1]:.3f} nm")
print(f"valley-mean wall recession: {weight @ recession:.3f} nm")
print(f"permittivities Si, SiO2: {eps_si:.0f}, {eps_ox:.0f}")
print(f"Debye length: {debye:.2f} nm; d/L_D: {d_mean/debye:.4f}")
print(f"self-consistent surface potential: {surface_u:.4f} kT/e")
print(f"largest pile-up n/n0-1: {pile_up:.4f}")
image_at_d = image_strength / d_mean * np.exp(-2 * d_mean / debye)
print(f"screened image energy at mean d: {image_at_d/kT:.3f} kT")
print(f"image extra thickness, longitudinal: {image_extra[0]:.3f} nm")
print(f"image extra thickness, transverse: {image_extra[1]:.3f} nm")
print(f"valley-mean image extra: {weight @ image_extra:.3f} nm")
print(f"nonparabolicity: {nonparabolicity:.1f} /eV; "
      f"times kT: {nonparabolicity*kT:.4f}")
print(f"conductivity mass: {mass_cond:.4f} m_e; its d: {d_cond:.3f} nm")
print("no test failed")
```

Output:

```
largest error of n/n0, diagonalization: 1.0e-05
largest relative error of d: 5.3e-05
temperature: 300 K; kT: 0.02585 eV
kT in Rydberg units: 0.001900 Ry
bulk density n0: 1.0e+16 cm^-3
longitudinal mass along normal: 0.92 m_e
  ell: 1.266 nm; thermal wavelength: 4.487 nm
  excluded thickness d: 1.122 nm = 21.20 bohr
transverse mass along normal: 0.19 m_e
  ell: 2.785 nm; thermal wavelength: 9.873 nm
  excluded thickness d: 2.468 nm = 46.64 bohr
valley-mean excluded thickness: 2.019 nm
n/n0 at x: longitudinal, transverse, all valleys
  0.5 nm: 0.1445, 0.0317, 0.0693
  1.0 nm: 0.4643, 0.1210, 0.2354
  2.0 nm: 0.9177, 0.4029, 0.5745
  3.0 nm: 0.9964, 0.6866, 0.7899
  5.0 nm: 1.0000, 0.9602, 0.9734
n/n0 at x=d, one valley: 0.5441
V_q/kT at x=d, one valley: 0.6087
d at temperature: longitudinal, transverse, mean
  200 K: 1.374, 3.023, 2.473 nm
  300 K: 1.122, 2.468, 2.019 nm
  400 K: 0.971, 2.138, 1.749 nm
film width: effective width by level sum, by L-2d
  20 nm: 15.961, 15.961 nm
  10 nm: 5.961, 5.961 nm
  5 nm: 1.227, 0.961 nm
effective density of states Nc: 2.74e+19 cm^-3
Fermi factor d_F/d at 1e+16 cm^-3: 0.99995
Fermi factor d_F/d at 1e+19 cm^-3: 0.95112
field with drop kT over mean d: 0.128 MV/cm
centroid shift at 0.001 MV/cm: 2.017 nm
field: quantum centroid, classical centroid, shift
  0.01 MV/cm: 27.845, 25.852, 1.993 nm
  0.10 MV/cm: 4.359, 2.585, 1.774 nm
  0.50 MV/cm: 1.692, 0.517, 1.175 nm
oxide barrier: 3.0 eV; oxide mass: 0.5 m_e
wall recession, longitudinal: 0.087 nm
wall recession, transverse: 0.416 nm
valley-mean wall recession: 0.306 nm
permittivities Si, SiO2: 12, 4
Debye length: 41.41 nm; d/L_D: 0.0488
self-consistent surface potential: 0.0491 kT/e
largest pile-up n/n0-1: 0.0427
screened image energy at mean d: 0.261 kT
image extra thickness, longitudinal: 1.355 nm
image extra thickness, transverse: 1.013 nm
valley-mean image extra: 1.127 nm
nonparabolicity: 0.5 /eV; times kT: 0.0129
conductivity mass: 0.2583 m_e; its d: 2.117 nm
no test failed
```
